WORKING NOTES: FLAT-BAND SHIFT OF AN INTERFACE DIPOLE SHEET

Conventions and premises

I measure x from the semiconductor surface (x = 0) to the gate metal (x = L). The oxide between them is a linear dielectric whose relative permittivity k(x) depends on depth alone. The electrostatic potential is φ, the field is E = −dφ/dx, and D = ε₀k(x)E. The symbol ρ stands for the bare charge density, that is, the charge that I add to the oxide. The polarisation charge of the oxide is contained in k.

The gate voltage is counted against the semiconductor bulk. I write ΔV for the flat-band voltage with the added charge minus the flat-band voltage of the same stack without it. Between the two cases I hold fixed the work functions, the boundary dipoles at the two electrodes, all other oxide and interface charge, and k(x). The gate Fermi level then keeps its distance from the potential at x = L, and the semiconductor Fermi level keeps its distance from the potential at x = 0. Therefore

ΔV = Δ[φ(L) − φ(0)].

At flat band the semiconductor holds neither field nor space charge. The change in D at x = 0 is then zero. From here on, D, E and φ denote the changes caused by the added charge.

A dipole moment points from its negative to its positive charge. I count its normal component p as positive when it points to the gate.

PROBLEM 1. One charged plane

A plane of charge σ per area lies at depth a in the oxide. Find ΔV for any k(x). Then evaluate it for a model stack with an interlayer of thickness t₁ = 1 nm and an upper oxide of thickness t₂ = 3 nm. The assumed permittivities are k₁ = 4 and k₂ = 16. The plane holds 10¹² positive elementary charges per cm². Place it first at the semiconductor surface, then at the boundary between the oxides.

Solution

Gauss's law reads dD/dx = ρ. With D(0) = 0 I get D = 0 below the plane and D = σ above it. The field above the plane is σ/(ε₀k(x)), so

ΔV = −∫₀ᴸ E dx = −(σ/ε₀) ∫ₐᴸ dx/k(x).   (1)

The integral runs from the plane to the gate. For a uniform oxide it gives

ΔV = −σ(L − a)/(ε₀k).

In the model stack, a plane at the semiconductor surface has both layers above it:

ΔV = −(σ/ε₀)(t₁/k₁ + t₂/k₂) = −79.2 mV.

A plane at the oxide boundary has the upper oxide alone above it:

ΔV = −σt₂/(ε₀k₂) = −33.9 mV.

The shift of a single charged plane thus depends on its depth. Equation (1) is linear in σ, so I can add the shifts of several planes.

PROBLEM 2. Two opposite planes

A plane of charge −σ lies at depth a, and a plane of charge +σ lies at a + s, both inside an oxide of uniform k. Find ΔV. Then show that any neutral charge profile ρ(x) in this oxide gives a shift fixed by its dipole moment per area. Evaluate the pair for 10¹³ dipoles per cm², each made of one positive and one negative elementary charge at an assumed normal distance s = 0.2 nm, in a model oxide with assumed k = 10.

Solution

I add two terms of the form found in Problem 1:

ΔV = +σ(L − a)/(ε₀k) − σ(L − a − s)/(ε₀k) = σs/(ε₀k).

Both L and a have cancelled. The field tells the same story: D is −σ between the planes and zero outside them. The potential therefore rises by σs/(ε₀k) between the planes and is flat elsewhere. Moving the pair moves the place of the rise and leaves its height unchanged.

With N dipoles per area, each with charges ±q, I have σ = Nq and p = qs. Hence

ΔV = Np/(ε₀k).   (2)

The sign is positive for a moment that points to the gate. If s goes to zero at fixed p, the right-hand side stays the same, so (2) also covers a sheet of point dipoles.

For a continuous profile I replace σ by ρ(x)dx and integrate:

ΔV = −(1/(ε₀k)) ∫₀ᴸ (L − x)ρ(x) dx.

Neutrality means ∫₀ᴸ ρ dx = 0, which removes the term with L. What remains is

ΔV = m/(ε₀k), with m = ∫₀ᴸ xρ(x) dx.

For a neutral profile, m does not depend on the origin of x. A shift of the whole profile inside the uniform oxide therefore leaves ΔV unchanged.

For the stated numbers the moment is p = 9.61 D, and (2) gives ΔV = 36.2 mV.

PROBLEM 3. From separate dipoles to a sheet

The dipoles sit at separate sites, and their axes may be tilted. Show that the laterally averaged potential step still follows (2), with p as the mean normal moment. Check the result by adding the potentials of point dipoles in an unbounded medium. Then find the factor by which the shift changes if dipoles of fixed length, first all normal to the sheet, are spread evenly over all directions of the hemisphere that faces the gate.

Solution

I take a laterally periodic arrangement and apply Gauss's law to a thin slab of one cell. The lateral fluxes through opposite side faces cancel. With ⟨…⟩ for the average over the cell area,

d⟨D⟩/dx = ⟨ρ⟩,

where D now means the normal component. Since k depends on x alone, ⟨D⟩ = ε₀k(x)⟨E⟩. The averaged quantities obey the same equations as in Problems 1 and 2, with flat band read as ⟨D⟩ = 0 at x = 0.

A dipole with charges ±q at distance ℓ, tilted by θ from the normal, has its two charges at depths that differ by ℓ cos θ. The lateral offset of the charges drops out of ⟨ρ⟩. Its contribution to the moment per area contains qℓ cos θ, which is the normal moment. Summing over the cell and dividing by its area gives N times the mean normal moment. This is the Np of equation (2).

For the check I place a disc of radius R, evenly covered with N normal point dipoles per area, in an unbounded medium of permittivity k. On its axis, at height z > 0 on the positive side,

φ(z) = ∫₀ᴿ N · pz/[4πε₀k(r² + z²)^(3/2)] · 2πr dr
     = (Np/(2ε₀k)) · [1 − z/√(z² + R²)].

For R → ∞ at fixed z the bracket tends to 1, so φ = +Np/(2ε₀k). On the other side the potential has the opposite sign. The difference is Np/(ε₀k), as in (2). Each side is field-free in this limit, which matches the zero average field outside the pair of planes.

For directions spread evenly over the hemisphere, the weight of the angle θ is sin θ dθ, with total weight 1 between 0 and π/2. The mean normal component is

⟨cos θ⟩ = ∫ cos θ sin θ dθ from 0 to π/2 = 1/2.

The shift is half that of the fully aligned dipoles.

PROBLEM 4. Which moment belongs in the formula?

The added charges polarise the oxide between them. Find the total moment per dipole, p_tot, which includes this polarisation, for the pair in a uniform oxide. Express ΔV through p_tot. Then find the error made by inserting p_tot in place of p in (2).

Solution

Between the planes the field is E = −σ/(ε₀k). The polarisation there is

P = ε₀(k − 1)E = −σ(k − 1)/k.

It opposes the bare moment. Outside the planes E and P vanish. The total moment per area is therefore

Np_tot = σs + Ps = σs[1 − (k − 1)/k] = σs/k.

Since σs = Np, the total moment per dipole is p_tot = p/k. The shift has two equivalent forms:

ΔV = Np/(ε₀k) = Np_tot/ε₀.   (3)

In the first form the oxide's response stands in the denominator. In the second it is already part of the moment. If I insert p_tot into the first form, I divide by k twice and obtain Np/(ε₀k²), which is too small by the factor k. For the model sheet of Problem 2 the mistaken value is 3.62 mV, against the correct 36.2 mV.

PROBLEM 5. A sheet across an oxide boundary

Now the dipoles straddle the boundary between the interlayer and the upper oxide. The negative plane lies a distance s₁ below the boundary, and the positive plane lies s₂ above it. Each oxide keeps its own permittivity up to the boundary. Find the effective k that belongs in (2), and state when the depth of the sheet matters. Evaluate for assumed distances s₁ = 0.1 nm and s₂ = 0.1 nm, with k₁ and k₂ from Problem 1 and the N and p of Problem 2.

Solution

D equals −σ between the planes in both oxides, since the boundary carries no bare charge. The field is −σ/(ε₀k₁) over the length s₁ and −σ/(ε₀k₂) over the length s₂. The potential rises by

ΔV = (σ/ε₀)(s₁/k₁ + s₂/k₂).

The bare moment is p = q(s₁ + s₂), so σ = Np/(s₁ + s₂). I can therefore write ΔV = Np/(ε₀k_eff) with

1/k_eff = (s₁/k₁ + s₂/k₂)/(s₁ + s₂).   (4)

The effective permittivity is the harmonic mean over the distance between the charges. The layer thicknesses t₁ and t₂ are absent. They may change without effect on ΔV, as long as both planes stay inside the oxide and keep their distances from the boundary.

For the stated distances k_eff = 6.40. The arithmetic mean of k₁ and k₂ would be 10, which is larger and would make the step too small.

With the same N and p, three positions of the sheet give:

  wholly in the interlayer:     ΔV = 90.5 mV
  across the boundary:          ΔV = 56.5 mV
  wholly in the upper oxide:    ΔV = 22.6 mV

Within one oxide the depth has no influence. A move from one oxide to the other changes the shift through k. The result in its full form is then:

A neutral sheet of N dipoles per area with bare normal moment p shifts the flat-band voltage by Np/(ε₀k_eff), positive for moments that point to the gate. The shift is independent of the sheet's depth at fixed N, p and k_eff.

PROBLEM 6. Yttrium from a Y₂O₃ cap at a thin SiO₂ interlayer

I model a stack with a thin SiO₂ interlayer, an upper oxide and a Y₂O₃ cap from which yttrium diffuses down. The layer thicknesses and the assumed permittivities are those of Problem 1, with t₂ counted from the interlayer to the gate after the diffusion. The cap was 0.2 nm thick. I assume an yttrium density of 2.5 × 10²² cm⁻³ in the cap, and I assume that 10 % of this yttrium reaches the interlayer boundary.

Each arriving yttrium atom is assumed to form one dipole with charges ±q, where q is 0.5 elementary charges. The positive charge is assumed to lie s₁ below the boundary, in the interlayer, and the negative charge s₂ above it, with the distances of Problem 5. The rest of the yttrium is assumed to add neither net charge nor normal moment. The reference is the same final stack without the interface dipoles.

(a) Find the flat-band shift.
(b) Find the separate contributions of the positive and negative planes, and repeat this for an upper oxide of 6 nm.
(c) Find the share of yttrium that must arrive for a shift of magnitude 0.2 V at unchanged p.
(d) Suppose that a share η of the negative charge is missing from its plane, with no other charge in the oxide to replace it. Find the η that doubles the shift of part (a).

Solution

(a) The areal density of dipoles is the arriving share times the yttrium density times the cap thickness:

N = 5.00 × 10¹³ cm⁻².

The moment points from the upper oxide to the interlayer, away from the gate, so it is negative:

p = −q(s₁ + s₂) = −4.80 D.

The distances and permittivities are those of Problem 5, so k_eff = 6.40 again. The shift is

ΔV = Np/(ε₀k_eff) = −141 mV.

The negative sign follows from the assumed orientation. With the two charges exchanged, the magnitude would be the same if s₁ and s₂ stay in place, and the sign would be positive.

(b) With σ = Nq, equation (1) gives for the positive plane

V₊ = −(σ/ε₀)(s₁/k₁ + t₂/k₂),

and for the negative plane

V₋ = +(σ/ε₀)(t₂ − s₂)/k₂.

The values are:

  t₂ = 3 nm:   V₊ = -961.3 mV,   V₋ = 819.9 mV,   sum = -141.4 mV
  t₂ = 6 nm:   V₊ = -1809.5 mV,   V₋ = 1668.1 mV,   sum = -141.4 mV

Each contribution grows in magnitude with the upper oxide, while the sum stays the same. The interlayer thickness t₁ enters neither contribution, because the integral in (1) runs from each plane to the gate.

(c) At fixed p the magnitude of the shift is proportional to N. I solve for the density,

N = |ΔV|ε₀k_eff/|p| = 7.07 × 10¹³ cm⁻²,

and divide by the yttrium density times the cap thickness. The required share is 14.1 % of the yttrium in the cap.

(d) The negative plane now contributes (1 − η)V₋, so the total shift is

V₊ + (1 − η)V₋ = ΔV − ηV₋.

Setting this equal to 2ΔV gives η = −ΔV/V₋, or

η = k₂(s₁/k₁ + s₂/k₂)/(t₂ − s₂) = 0.172.

The missing charge leaves the sheet with a net positive charge, and the added shift −ηV₋ grows with t₂. The independence from the oxide thickness found in part (b) therefore rests on the neutrality of the sheet.